# Effective permittivity of a lined dielectric gap between two metal sidewalls: a numerical check

```python
# Result under test: dielectric layers stacked between two flat metal faces
# act like one uniform dielectric of relative permittivity
#     k_eff = sum(t_i) / sum(t_i / k_i),
# t_i = thickness (nm), k_i = relative permittivity of layer i.
# For 2 nm (k=5) + 16 nm (k=2.5) + 2 nm (k=5) this should be 25/9 = 2.78.
# Independent road: a 2D grid solution of div(k grad phi) = 0, with the
# capacitance taken from the charge on the metal.
import numpy as np
from scipy.constants import epsilon_0
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def series_k(thickness, k):
    thickness, k = np.asarray(thickness, float), np.asarray(k, float)
    return thickness.sum() / (thickness / k).sum()


def solve_potential(cell_k, is_metal, metal_potential):
    """Square cells of permittivity cell_k; potential lives on the corners.
    Outer walls carry no flux. Returns the potential and the node charges
    per unit line length, divided by epsilon_0."""
    nx, ny = cell_k.shape
    node = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
    pad_y = np.pad(cell_k, ((0, 0), (1, 1)))
    pad_x = np.pad(cell_k, ((1, 1), (0, 0)))
    link_x = 0.5 * (pad_y[:, :-1] + pad_y[:, 1:])
    link_y = 0.5 * (pad_x[:-1, :] + pad_x[1:, :])
    a = np.concatenate([node[:-1, :].ravel(), node[:, :-1].ravel()])
    b = np.concatenate([node[1:, :].ravel(), node[:, 1:].ravel()])
    g = np.concatenate([link_x.ravel(), link_y.ravel()])
    rows = np.concatenate([a, b, a, b])
    cols = np.concatenate([a, b, b, a])
    vals = np.concatenate([g, g, -g, -g])
    matrix = coo_matrix((vals, (rows, cols)), shape=(node.size, node.size)).tocsr()
    fixed = is_metal.ravel()
    phi = np.where(fixed, metal_potential.ravel(), 0.0)
    free = np.flatnonzero(~fixed)
    rhs = -(matrix @ phi)[free]
    phi[free] = spsolve(matrix[free][:, free].tocsc(), rhs)
    charge = matrix @ phi
    return phi.reshape(node.shape), charge.reshape(node.shape)


def plate_gap(cell_k, voltage=1.0):
    """Metal faces at the two x ends; returns k_eff from charge, and phi."""
    nx, ny = cell_k.shape
    metal = np.zeros((nx + 1, ny + 1), bool)
    metal[0, :] = metal[-1, :] = True
    value = np.zeros(metal.shape)
    value[0, :] = voltage
    phi, charge = solve_potential(cell_k, metal, value)
    return charge[0, :].sum() / voltage * nx / ny, phi


def stack(thickness, k, height=10):
    """Cells of 1 nm, layers parallel to the metal faces."""
    return np.repeat(np.repeat(np.asarray(k, float), thickness)[:, None], height, axis=1)


t = np.array([2, 16, 2])
k = np.array([5.0, 2.5, 5.0])
gap = t.sum()
voltage = 0.7
height = 40
k_eff = series_k(t, k)

# the stated gap: effective permittivity, layer voltages, continuity of D
k_grid, phi = plate_gap(stack(t, k), voltage)
assert abs(k_grid - k_eff) < 1e-9
assert round(k_grid, 2) == 2.78
d_over_eps0 = k_eff * voltage / gap
field = d_over_eps0 / k
drop = field * t
edges = np.concatenate([[0], np.cumsum(t)])
drop_grid = -np.diff(phi[edges, 5])
assert np.allclose(drop, drop_grid, atol=1e-10)
d_grid = -np.diff(phi[:, 5]) * np.repeat(k, t)
assert np.allclose(d_grid, d_over_eps0, atol=1e-10)

# layer order does not matter; the formula holds for an unequal stack
k_reordered, _ = plate_gap(stack([8, 4, 8], [2.5, 5.0, 2.5]))
assert abs(k_reordered - k_eff) < 1e-9
t4, k4 = [3, 7, 4, 6], [4.2, 1.9, 7.0, 3.1]
k4_grid, _ = plate_gap(stack(t4, k4))
assert abs(k4_grid - series_k(t4, k4)) < 1e-9

# layers running from metal to metal follow the thickness-weighted mean
k_mean = (t * k).sum() / gap
k_parallel, _ = plate_gap(stack(t, k, height=gap).T.copy())
assert abs(k_parallel - k_mean) < 1e-9
assert k_parallel > k_eff + 0.1

# liner of very high permittivity: only the core limits the capacitance
k_limit = k[1] * gap / t[1]
k_high, _ = plate_gap(stack(t, [1e6, 2.5, 1e6]))
assert abs(k_high - k_limit) < 1e-4


def finite_lines(cells_per_nm):
    """Two lines 20 nm wide, 40 nm high, 20 nm apart, 60 nm from the walls.
    Liners cover the facing sidewalls only. Returns the capacitance per
    length over epsilon_0 and the local k_eff at mid-height."""
    s = cells_per_nm
    cells = np.full((180 * s, 160 * s), 2.5)
    cells[80 * s:82 * s, 60 * s:100 * s] = 5.0
    cells[98 * s:100 * s, 60 * s:100 * s] = 5.0
    metal = np.zeros((180 * s + 1, 160 * s + 1), bool)
    value = np.zeros(metal.shape)
    left = (slice(60 * s, 80 * s + 1), slice(60 * s, 100 * s + 1))
    right = (slice(100 * s, 120 * s + 1), slice(60 * s, 100 * s + 1))
    metal[left] = metal[right] = True
    value[left], value[right] = 0.5, -0.5
    pot, charge = solve_potential(cells, metal, value)
    mid_x, mid_y = 90 * s, 80 * s
    local_k = 2.5 * (pot[mid_x, mid_y] - pot[mid_x + 1, mid_y]) * s * 20
    return charge[left].sum(), local_k


facing = k_eff * height / gap
total_coarse, local_coarse = finite_lines(1)
total_fine, local_fine = finite_lines(2)
# metal corners make the grid converge slowly, hence the 3 percent
assert abs(total_fine / total_coarse - 1) < 0.03
assert abs(local_fine / k_eff - 1) < 0.01
assert total_fine > 1.1 * facing

cap_area = epsilon_0 * k_eff / (gap * 1e-9)
cap_length = cap_area * height * 1e-9
to_af_per_um = 1e12

print("INPUTS")
print(f"liner thickness, each: {t[0]} nm")
print(f"core thickness: {t[1]} nm")
print(f"total gap: {gap} nm")
print(f"liner k: {k[0]:.1f} (dimensionless)")
print(f"core k: {k[1]:.1f} (dimensionless)")
print(f"voltage: {voltage:.1f} V")
print(f"sidewall height: {height} nm")
print("SERIES RESULT")
print(f"t/k of one liner: {t[0] / k[0]:.2f} nm")
print(f"t/k of both liners: {2 * t[0] / k[0]:.2f} nm")
print(f"t/k of core: {t[1] / k[1]:.2f} nm")
print(f"sum of t/k: {(t / k).sum():.2f} nm")
print(f"k_eff, formula: {k_eff:.4f} (dimensionless)")
print(f"k_eff, grid solution: {k_grid:.4f} (dimensionless)")
print(f"rise above core k: {100 * (k_eff / k[1] - 1):.1f} percent")
print("FIELDS AND VOLTAGES")
print(f"D/epsilon_0: {d_over_eps0:.5f} V/nm")
print(f"field in liner: {field[0]:.5f} V/nm")
print(f"field in core: {field[1]:.5f} V/nm")
print(f"drop in one liner: {drop[0]:.4f} V")
print(f"drop in core: {drop[1]:.4f} V")
print(f"share of voltage in both liners: {100 * 2 * drop[0] / voltage:.1f} percent")
print(f"share of thickness in both liners: {100 * 2 * t[0] / gap:.1f} percent")
print("CAPACITANCE")
print(f"epsilon_0: {epsilon_0:.5e} F/m")
print(f"capacitance per area: {cap_area:.4e} F/m^2")
print(f"facing capacitance per length: {cap_length * to_af_per_um:.2f} aF/um")
print("COMPARISONS")
print(f"k_eff, reordered stack, grid: {k_reordered:.4f} (dimensionless)")
print(f"four-layer test, formula: {series_k(t4, k4):.4f} (dimensionless)")
print(f"four-layer test, grid: {k4_grid:.4f} (dimensionless)")
print(f"thickness-weighted mean k: {k_mean:.4f} (dimensionless)")
print(f"layers metal to metal, grid: {k_parallel:.4f} (dimensionless)")
print(f"limit for very high liner k: {k_limit:.4f} (dimensionless)")
print(f"liner k = 1e6, grid: {k_high:.4f} (dimensionless)")
print("LINES OF FINITE HEIGHT, MODEL BOX")
print(f"local k_eff at mid-height: {local_fine:.3f} (dimensionless)")
print(f"facing C/(length epsilon_0): {facing:.3f} (dimensionless)")
print(f"total C/(length epsilon_0), 1 nm grid: {total_coarse:.2f} (dimensionless)")
print(f"total C/(length epsilon_0), 0.5 nm grid: {total_fine:.2f} (dimensionless)")
print(f"total over facing capacitance: {total_fine / facing:.2f} (dimensionless)")
print("done: every assertion held")
```

Printed output:

```
INPUTS
liner thickness, each: 2 nm
core thickness: 16 nm
total gap: 20 nm
liner k: 5.0 (dimensionless)
core k: 2.5 (dimensionless)
voltage: 0.7 V
sidewall height: 40 nm
SERIES RESULT
t/k of one liner: 0.40 nm
t/k of both liners: 0.80 nm
t/k of core: 6.40 nm
sum of t/k: 7.20 nm
k_eff, formula: 2.7778 (dimensionless)
k_eff, grid solution: 2.7778 (dimensionless)
rise above core k: 11.1 percent
FIELDS AND VOLTAGES
D/epsilon_0: 0.09722 V/nm
field in liner: 0.01944 V/nm
field in core: 0.03889 V/nm
drop in one liner: 0.0389 V
drop in core: 0.6222 V
share of voltage in both liners: 11.1 percent
share of thickness in both liners: 20.0 percent
CAPACITANCE
epsilon_0: 8.85419e-12 F/m
capacitance per area: 1.2297e-03 F/m^2
facing capacitance per length: 49.19 aF/um
COMPARISONS
k_eff, reordered stack, grid: 2.7778 (dimensionless)
four-layer test, formula: 2.8963 (dimensionless)
four-layer test, grid: 2.8963 (dimensionless)
thickness-weighted mean k: 3.0000 (dimensionless)
layers metal to metal, grid: 3.0000 (dimensionless)
limit for very high liner k: 3.1250 (dimensionless)
liner k = 1e6, grid: 3.1250 (dimensionless)
LINES OF FINITE HEIGHT, MODEL BOX
local k_eff at mid-height: 2.776 (dimensionless)
facing C/(length epsilon_0): 5.556 (dimensionless)
total C/(length epsilon_0), 1 nm grid: 9.73 (dimensionless)
total C/(length epsilon_0), 0.5 nm grid: 9.72 (dimensionless)
total over facing capacitance: 1.75 (dimensionless)
done: every assertion held
```
